# Charge Compensation of Polar Surfaces and the One-Quarter Rule for Wurtzite: test program

```python
"""
Result under test: in a neutral stack of planes +sigma, -sigma, ... with
alternating spacings R1 (outermost) and R2, the potential stops growing with
thickness when each outer plane loses delta = sigma*R1/(R1+R2) of its charge
magnitude. Ideal wurtzite has R2 = 3*R1, hence delta = sigma/4.
Symbols: depth x runs inward from the positive face; period = R1+R2;
a, c, u = wurtzite lattice constants and internal parameter.
Internal units: nm, V, elementary charge e.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, fsolve
from scipy.special import erf, erfc

EPS0 = const.epsilon_0 * 1e-9 / const.e          # e/(V nm)
COULOMB = 1 / (4 * np.pi * EPS0)                 # V nm per e
TO_UC_CM2 = const.e * 1e18 * 100                 # e/nm^2 to uC/cm^2


def make_stack(n, r1, r2, sigma, delta):
    """Depths and charge densities of n double layers."""
    start = np.arange(n) * (r1 + r2)
    depths = np.column_stack((start, start + r1)).ravel()
    charges = np.tile([sigma, -sigma], n).astype(float)
    charges[0] -= delta
    charges[-1] += delta
    return depths, charges


def plane_potential(x, depths, charges):
    """Superposed potentials of infinite charged planes."""
    return -np.sum(charges * np.abs(x - depths)) / (2 * EPS0)


def period_drop(n, r1, r2, sigma, delta):
    """Potential drop between neighbouring positive planes deep inside."""
    planes = make_stack(n, r1, r2, sigma, delta)
    k = n // 2
    p = r1 + r2
    return plane_potential(k * p, *planes) - plane_potential((k + 1) * p, *planes)


# General spacings: superposition and root search against the derived laws.
for r1, r2, sigma in [(0.07, 0.20, 20.0), (0.21, 0.06, 9.0), (0.13, 0.13, 5.0)]:
    p = r1 + r2
    trial = 0.17 * sigma
    planes = make_stack(20, r1, r2, sigma, trial)
    x0 = 10 * p
    v0, v1, v2 = [plane_potential(x, *planes) for x in (x0, x0 + r1, x0 + p)]
    assert np.isclose((v0 - v1) / r1, (sigma - trial) / EPS0, rtol=1e-8)
    assert np.isclose((v1 - v2) / r2, -trial / EPS0, rtol=1e-8)
    assert np.isclose(v0 - v2, (sigma * r1 - trial * p) / EPS0, rtol=1e-8)
    root = brentq(lambda d: period_drop(20, r1, r2, sigma, d), 0, sigma)
    assert np.isclose(root, sigma * r1 / p, rtol=1e-8)
    # Sharing the change between two outer planes leaves the interior flat.
    depths, charges = make_stack(20, r1, r2, sigma, root)
    charges[0] += 0.4 * root
    charges[1] -= 0.4 * root
    shared = (plane_potential(x0, depths, charges)
              - plane_potential(x0 + p, depths, charges))
    assert abs(shared) < 1e-7
    for n in (5, 50):
        for d, expected in ((0, n * sigma * r1 / EPS0),
                            (root, sigma * r1 * r2 / (p * EPS0))):
            depths, charges = make_stack(n, r1, r2, sigma, d)
            total = (plane_potential(depths[0], depths, charges)
                     - plane_potential(depths[-1], depths, charges))
            assert np.isclose(total, expected, rtol=1e-7)


# Wurtzite geometry from four equal bonds at equal angles.
def bond_mismatch(params):
    u, ratio = params
    axial = np.array([0, 0, u * ratio])
    low = -(0.5 - u) * ratio
    side1 = np.array([1 / np.sqrt(3), 0, low])
    side2 = np.array([-0.5 / np.sqrt(3), 0.5, low])
    d0, d1, d2 = [np.linalg.norm(v) for v in (axial, side1, side2)]
    return [d0 - d1, axial @ side1 / (d0 * d1) - side1 @ side2 / (d1 * d2)]


u_ideal, c_over_a = fsolve(bond_mismatch, [0.37, 1.6], xtol=1e-13)
assert np.isclose(u_ideal, 3 / 8, atol=1e-9)
assert np.isclose(c_over_a, np.sqrt(8 / 3), atol=1e-9)

A_LAT = 0.32                                     # nm, rough
ION_CHARGE = 2.0                                 # e, formal
C_LAT = c_over_a * A_LAT
R1 = (0.5 - u_ideal) * C_LAT
R2 = u_ideal * C_LAT
PERIOD = R1 + R2
AREA = np.sqrt(3) / 2 * A_LAT**2
SIGMA = ION_CHARGE / AREA
delta = brentq(lambda d: period_drop(20, R1, R2, SIGMA, d), 0, SIGMA)
assert np.isclose(delta / SIGMA, 0.25, atol=1e-8)


def lattice_sheet(offset, height, lattice, split):
    """Potential of unit point charges on a hexagonal net, up to a constant
    that cancels in a neutral slab. The 1/r law is split with erfc and erf;
    the smooth part is integrated over the plane. An ion at the probe is
    left out of the direct sum; its smooth part is even in height."""
    m = int(np.ceil(6.5 * split / (lattice * np.sqrt(3) / 2))) + 1
    i, j = np.meshgrid(np.arange(-m, m + 1), np.arange(-m, m + 1))
    x = lattice * (i + 0.5 * j) + offset[0]
    y = lattice * np.sqrt(3) / 2 * j + offset[1]
    r = np.sqrt(x**2 + y**2 + height**2)
    r = r[r > 0.01]
    near = np.sum(erfc(r / split) / r)
    h = abs(height)
    smooth = h * erf(h / split) + split / np.sqrt(np.pi) * np.exp(-(h / split)**2)
    cell = np.sqrt(3) / 2 * lattice**2
    return COULOMB * (near - 2 * np.pi * smooth / cell)


SITES = np.array([[0, 0], [A_LAT / 2, A_LAT / (2 * np.sqrt(3))]])
N_ION = 13


def ion_potential(depth, site, reduction=0.0, vacancies=False, split=1.0):
    """Potential at a lattice site of a wurtzite slab of point ions."""
    total = 0.0
    for k in range(N_ION):
        zn = (k * PERIOD, k % 2, ION_CHARGE, k == 0)
        ox = (k * PERIOD + R1, (k + 1) % 2, -ION_CHARGE, k == N_ION - 1)
        for z, lateral, charge, outer in (zn, ox):
            offset = SITES[lateral] - SITES[site]
            q = charge * (1 - reduction) if outer else charge
            total += q * lattice_sheet(offset, depth - z, A_LAT, split)
            if outer and vacancies:              # one ion in four removed
                total -= charge * lattice_sheet(offset, depth - z,
                                                2 * A_LAT, split)
    return total


def ion_drop(**options):
    """Drop between equivalent Zn sites separated by c."""
    return (ion_potential(5 * PERIOD, 1, **options)
            - ion_potential(7 * PERIOD, 1, **options))


drop_bare = ion_drop()
drop_reduced = ion_drop(reduction=0.25)
drop_vacancy = ion_drop(vacancies=True)
assert np.isclose(drop_bare, 2 * SIGMA * R1 / EPS0, atol=2e-3)
assert abs(drop_reduced) < 2e-3
assert abs(drop_vacancy) < 2e-3
assert np.isclose(drop_bare, ion_drop(split=0.8), atol=1e-4)
assert np.isclose(drop_vacancy, ion_drop(vacancies=True, split=0.8), atol=1e-4)

# Neglected effect: non-ideal internal parameter.
U_ROUGH = 0.38
u_root = brentq(lambda d: period_drop(20, (0.5 - U_ROUGH) * C_LAT,
                                     U_ROUGH * C_LAT, SIGMA, d), 0, SIGMA)
assert np.isclose(u_root / SIGMA, 1 - 2 * U_ROUGH, atol=1e-8)

# Neglected effect: oxygen dipoles induced by the local field of the ions.
ALPHA_O = 0.002                                  # nm^3, rough
step = 1e-3
ox_depth = 6 * PERIOD + R1
local_field = -(ion_potential(ox_depth + step, 1, reduction=0.25)
                - ion_potential(ox_depth - step, 1, reduction=0.25)) / (2 * step)
dipole_density = ALPHA_O * local_field / COULOMB / AREA       # e/nm


def dipole_drop(d, moment):
    """Period drop when each O plane also carries a thin dipole layer."""
    depths, charges = make_stack(20, R1, R2, SIGMA, d)
    width = 1e-3
    ox = depths[1::2]
    depths = np.concatenate((depths, ox - width / 2, ox + width / 2))
    pair = np.full(len(ox), moment / width)
    charges = np.concatenate((charges, -pair, pair))
    return (plane_potential(10 * PERIOD, depths, charges)
            - plane_potential(11 * PERIOD, depths, charges))


for moment in (0.1, dipole_density):
    dipole_root = brentq(lambda d: dipole_drop(d, moment), 0, SIGMA)
    assert np.isclose(dipole_root, (SIGMA * R1 - moment) / PERIOD, rtol=1e-7)
assert abs(dipole_root - delta) < 0.1 * delta

# Neglected effect: potential left across a film compensated by electrons.
GAP = 3.4                                        # eV, rough
EPS_R = 8.0                                      # rough static value
MASS = 0.3                                       # electron masses, rough
n_periods = int(round(10 / PERIOD))
film = n_periods * PERIOD
sheet = delta                                    # electrons per nm^2
kinetic = const.hbar**2 / (2 * MASS * const.m_e) / const.e * 1e18   # eV nm^2
fermi = 2 * np.pi * kinetic * sheet
box = 60.0
ints = np.arange(-100, 101)
k2 = (2 * np.pi / box)**2 * (ints[:, None]**2 + ints[None, :]**2)
counted = 2 * np.count_nonzero(kinetic * k2 <= fermi) / box**2
assert np.isclose(counted, sheet, rtol=0.01)     # finite-box counting error


def dielectric_drop(d):
    """Finite-volume Poisson solution with a uniform dielectric."""
    h = PERIOD / 8
    last = 8 * n_periods + 2
    source = np.zeros(last + 1)
    source[0::8] += SIGMA
    source[2::8] -= SIGMA
    source[0] -= d
    source[last] += d
    matrix = np.zeros((last + 1, last + 1))
    link = EPS_R * EPS0 / h
    for i in range(last):
        matrix[i, i] += link
        matrix[i, i + 1] -= link
        matrix[i + 1, i + 1] += link
        matrix[i + 1, i] -= link
    matrix[0] = 0                                # redundant by neutrality
    matrix[0, 0] = 1
    source[0] = 0
    v = np.linalg.solve(matrix, source)
    return v[0] - v[8 * n_periods]


film_delta = []
for remaining in (GAP, GAP + fermi):
    found = brentq(lambda d: dielectric_drop(d) - remaining, 0, SIGMA)
    assert np.isclose(found, delta - EPS0 * EPS_R * remaining / film, rtol=1e-6)
    film_delta.append(found)
assert abs(dielectric_drop(delta)) < 1e-6
screened_field = dielectric_drop(0) / film
assert np.isclose(screened_field, SIGMA * R1 / (PERIOD * EPS0 * EPS_R), rtol=1e-7)


def show(label, value, digits, unit):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


print("Ideal wurtzite point-ion model, ZnO regime")
show("lattice constant a (rough input)", A_LAT, 2, "nm")
show("formal ion charge magnitude (input)", ION_CHARGE, 1, "e")
show("ideal c/a", c_over_a, 4, "")
show("ideal internal parameter u", u_ideal, 4, "")
show("lattice constant c", C_LAT, 4, "nm")
show("outer spacing R1", R1, 4, "nm")
show("next spacing R2", R2, 4, "nm")
show("period R1+R2", PERIOD, 4, "nm")
show("surface cell area", AREA, 5, "nm^2")
show("plane charge sigma", SIGMA * TO_UC_CM2, 1, "uC/cm2")
show("removed fraction delta/sigma", delta / SIGMA, 4, "")
show("removed charge delta", delta * TO_UC_CM2, 1, "uC/cm2")
show("remaining outer charge", (SIGMA - delta) * TO_UC_CM2, 1, "uC/cm2")
show("removed charge per surface ion", delta * AREA, 3, "e")
show("uncompensated drop per double layer",
     period_drop(20, R1, R2, SIGMA, 0), 2, "V")
compensated = make_stack(20, R1, R2, SIGMA, delta)
show("compensated first-to-last-plane drop",
     plane_potential(compensated[0][0], *compensated)
     - plane_potential(compensated[0][-1], *compensated), 2, "V")
show("point ions, drop over c, full charges", drop_bare, 3, "V")
show("point ions, |drop| over c, quarter reduction", abs(drop_reduced), 5, "V")
show("point ions, |drop| over c, quarter vacancies", abs(drop_vacancy), 5, "V")
print("Neglected effects")
show("non-ideal u (rough input)", U_ROUGH, 2, "")
show("delta/sigma at this u", u_root / SIGMA, 3, "")
show("change of delta from u", (u_root - delta) * TO_UC_CM2, 2, "uC/cm2")
show("oxygen polarizability volume (rough input)", ALPHA_O, 3, "nm^3")
show("local field at O, positive inward", local_field, 3, "V/nm")
show("change of delta from O dipoles, mutual action left out",
     (dipole_root - delta) * TO_UC_CM2, 2, "uC/cm2")
show("relative permittivity (rough input)", EPS_R, 1, "")
show("band gap (rough input)", GAP, 1, "eV")
show("effective mass (rough input)", MASS, 1, "electron masses")
show("uncompensated screened field", screened_field * 10, 0, "MV/cm")
show("thickness where its drop equals the gap", GAP / screened_field, 2, "nm")
show("film length between end Zn planes", film, 2, "nm")
show("electron sheet density", sheet, 2, "nm^-2")
show("sheet Fermi energy, one parabolic band", fermi, 1, "eV")
show("change of delta, gap drop left",
     (film_delta[0] - delta) * TO_UC_CM2, 2, "uC/cm2")
show("change of delta, gap plus Fermi drop left",
     (film_delta[1] - delta) * TO_UC_CM2, 2, "uC/cm2")
print("checks complete")
```

Output:

```
Ideal wurtzite point-ion model, ZnO regime
lattice constant a (rough input): 0.32 nm
formal ion charge magnitude (input): 2.0 e
ideal c/a: 1.6330
ideal internal parameter u: 0.3750
lattice constant c: 0.5226 nm
outer spacing R1: 0.0653 nm
next spacing R2: 0.1960 nm
period R1+R2: 0.2613 nm
surface cell area: 0.08868 nm^2
plane charge sigma: 361.3 uC/cm2
removed fraction delta/sigma: 0.2500
removed charge delta: 90.3 uC/cm2
remaining outer charge: 271.0 uC/cm2
removed charge per surface ion: 0.500 e
uncompensated drop per double layer: 26.66 V
compensated first-to-last-plane drop: 19.99 V
point ions, drop over c, full charges: 53.313 V
point ions, |drop| over c, quarter reduction: 0.00000 V
point ions, |drop| over c, quarter vacancies: 0.00001 V
Neglected effects
non-ideal u (rough input): 0.38
delta/sigma at this u: 0.240
change of delta from u: -3.61 uC/cm2
oxygen polarizability volume (rough input): 0.002 nm^3
local field at O, positive inward: 1.111 V/nm
change of delta from O dipoles, mutual action left out: -1.07 uC/cm2
relative permittivity (rough input): 8.0
band gap (rough input): 3.4 eV
effective mass (rough input): 0.3 electron masses
uncompensated screened field: 128 MV/cm
thickness where its drop equals the gap: 0.27 nm
film length between end Zn planes: 9.93 nm
electron sheet density: 5.64 nm^-2
sheet Fermi energy, one parabolic band: 4.5 eV
change of delta, gap drop left: -2.43 uC/cm2
change of delta, gap plus Fermi drop left: -5.64 uC/cm2
checks complete
```
